# Brooks–Herring scattering angle in Monte Carlo: which axis is it measured from?

## Question

I am writing a Monte Carlo program for electrons in compensated n-type Ge at 40 K, with 3 × 10¹⁴ donors and 2 × 10¹⁴ acceptors per cm³. The scatterers are ionised impurities with a screened Coulomb potential. The collisions are elastic, and the probability per unit solid angle of going from $\mathbf k$ to $\mathbf k'$ is proportional to

$$\frac{1}{(q^2+q_s^2)^2},\qquad q^2=|\mathbf k'-\mathbf k|^2=2k^2(1-\cos\theta).$$

I have two random numbers $r$ and $r'$, independent and uniform between 0 and 1. How do I turn them into the new direction without rejection? My $z$ axis lies along the electric force, so may I use $\theta$ as the polar angle of $\mathbf k'$? And what drift velocity should come out at 1 V/cm?

## Answer

The angle can be drawn directly, but $\theta$ is measured from the incoming $\mathbf k$. The new direction must then be rotated into the frame of the field.

### Model and conventions

- SI units; $e>0$ is the elementary charge, $F$ the magnitude of the field, and $z$ points along the force on the electron.
- One isotropic parabolic band with an assumed mass $m$ of 0.2 free-electron masses.
- $\varepsilon=\varepsilon_r\varepsilon_0$ with the compiled static value $\varepsilon_r$ = 16.2 (Ioffe Institute, 300 K), assumed to hold at 40 K.
- All donors and acceptors are assumed singly ionised, so $n=N_D-N_A$ and $N_I=N_D+N_A$.
- The free electrons are non-degenerate and do the screening: $q_s^2=e^2n/(\varepsilon k_BT)$.
- The energies follow a Maxwellian at temperature $T$.

With $x=E/k_BT$, the energies have the weight $(2/\sqrt\pi)\sqrt x\,e^{-x}$. The speed is $v=v_T\sqrt x$ with $v_T=\sqrt{2k_BT/m}$. I also use

$$b=\frac{4k^2}{q_s^2}=Bx,\qquad B=\frac{8mk_BT}{\hbar^2q_s^2},\qquad L(b)=\ln(1+b)-\frac{b}{1+b}.$$

Here $B$ = 2230.

### Wrong attempt: $\theta$ taken from the field axis

**This attempt contains an error, and its answer is wrong.**

**Step 1.** Put $u=(1-\cos\theta)/2$, so that $q^2=4k^2u$ and $\sin\theta\,d\theta=2\,du$. The normalised density of $u$ on $0\le u\le1$ is

$$p(u)=\frac{1+b}{(1+bu)^2}.$$

**Step 2.** Set the cumulative distribution equal to $r$ and solve for $u$:

$$r=\frac{(1+b)u}{1+bu}\quad\Rightarrow\quad u=\frac{r}{1+(1-r)b},$$

$$\cos\theta=1-\frac{2r}{1+(1-r)\,4k^2/q_s^2}.$$

**Step 3.** The kernel does not depend on the azimuth, so $\varphi=2\pi r'$.

**Step 4.** Write the new wave vector in the frame of the field:

$$\mathbf k'=k\,(\sin\theta\cos\varphi,\ \sin\theta\sin\varphi,\ \cos\theta).$$

**Step 5.** The mean cosine follows from $p(u)$:

$$g(b)=\langle\cos\theta\rangle=1-\frac{2(1+b)}{b^2}L(b).$$

By step 4, every flight starts with the mean velocity $v\,g$ along $z$. To zeroth order in $F$ it keeps this velocity until the next collision. Averaging over the energies gives

$$v_d^{\text{wrong}}=\frac{2v_T}{\sqrt\pi}\int_0^\infty x\,e^{-x}g(Bx)\,dx.$$

The result is 8.74 × 10⁴ m/s. Division by the field gives an apparent mobility of 8.74 × 10⁶ cm²/(V s).

### The symptom

Switch the field off. The expression for $v_d^{\text{wrong}}$ does not contain $F$, so the electrons go on drifting at 8.74 × 10⁴ m/s with no force on them.

That cannot be right. The kernel is symmetric in $\mathbf k$ and $\mathbf k'$ and conserves energy, so it leaves an isotropic Maxwellian unchanged. The mean velocity of that distribution is zero.

The same fault shows with the field on. Since $v_d^{\text{wrong}}$ stays fixed as $F$ is lowered, the apparent mobility $v_d^{\text{wrong}}/F$ doubles each time the field is halved.

A single collision shows where the drift comes from. Take an electron of energy $k_BT$ moving along $-z$, and let $r=1/2$. Step 2 then gives $\cos\theta=b/(2+b)$, a deflection of 2.42 degrees. Step 4 instead sends the electron almost along $+z$, which is a turn of 178 degrees.

### The faulty line

Steps 1 to 3 are correct. The fault is in **step 4**.

In $q^2=2k^2(1-\cos\theta)$, the angle $\theta$ lies between $\mathbf k$ and $\mathbf k'$. The three components in step 4 therefore belong to a triad whose third axis is $\mathbf k/k$. Step 4 reads them as components along the fixed axes of the field, so the old direction drops out and each collision aims the electron afresh around the force. Step 5 inherits the fault when it takes $v\,g$ as the mean starting velocity along $z$; the formula for $g(b)$ itself stands.

### The mended derivation

**Rotation.** Let $\alpha$ and $\beta$ be the polar angle and azimuth of the incoming $\mathbf k$ in the frame of the field. An orthonormal, right-handed triad around it is

$$\hat{\mathbf n}=(\sin\alpha\cos\beta,\ \sin\alpha\sin\beta,\ \cos\alpha),$$

$$\hat{\mathbf e}_1=(\cos\alpha\cos\beta,\ \cos\alpha\sin\beta,\ -\sin\alpha),\qquad \hat{\mathbf e}_2=(-\sin\beta,\ \cos\beta,\ 0).$$

Step 4 becomes

$$\boxed{\mathbf k'=k\left(\sin\theta\cos\varphi\,\hat{\mathbf e}_1+\sin\theta\sin\varphi\,\hat{\mathbf e}_2+\cos\theta\,\hat{\mathbf n}\right)}$$

with $\cos\theta$ from step 2 and $\varphi$ from step 3. Now $\mathbf k'\cdot\hat{\mathbf n}=k\cos\theta$, as the kernel demands. If $\mathbf k$ lies along $\pm z$, put $\beta=0$; the triad is still orthonormal. For the electron moving along $-z$, the new $z$ component is $-k\cos\theta$, so the small deflection stays small.

**Memory of the direction.** The $z$ component of the boxed formula gives the new polar angle:

$$\cos\alpha'=\cos\alpha\cos\theta-\sin\alpha\sin\theta\cos\varphi.$$

The average over $\varphi$ removes the last term, and the average over $\theta$ leaves $\langle\cos\alpha'\rangle=g\cos\alpha$. With the field off, the mean $v_z$ after $N$ collisions is $g^N$ times its initial value. At energy $k_BT$ it falls to $1/e$ after 166 collisions. An isotropic ensemble keeps zero mean velocity, so the symptom is gone.

**Collision rate.** Take the first Born approximation and let the impurities scatter independently. The density of final states per volume and energy, for one spin, is $mk/(2\pi^2\hbar^2)$. The average of $(q^2+q_s^2)^{-2}$ over all directions of $\mathbf k'$ is $1/[q_s^4(1+b)]$. Fermi's golden rule gives

$$\Gamma=\frac{2\pi}{\hbar}N_I\frac{e^4}{\varepsilon^2}\,\frac{mk}{2\pi^2\hbar^2}\,\frac{1}{q_s^4(1+b)}=\frac{N_Ie^4mk}{\pi\hbar^3\varepsilon^2q_s^4(1+b)}.$$

**Momentum relaxation.** With the field off, the number of collisions in a time $t$ is Poisson distributed with mean $\Gamma t$. Averaging $g^N$ over this distribution gives $e^{-\Gamma(1-g)t}$. The momentum relaxation time therefore obeys

$$\frac1{\tau_m}=\Gamma(1-g)=\frac{N_Ie^4m}{8\pi\hbar^3\varepsilon^2k^3}\,L(b).$$

At energy $k_BT$ the mean time between collisions is 22.0 fs, while $\tau_m$ is 3.66 ps.

**Drift velocity.** To first order in $F$, write $f=f_0+f_1\cos\alpha$ with $f_0\propto e^{-E/k_BT}$. Scattering out of a state contributes $-\Gamma f_1\cos\alpha$, and scattering in contributes $+\Gamma g f_1\cos\alpha$. The steady Boltzmann equation becomes

$$eFv\cos\alpha\,\frac{df_0}{dE}=-\frac{f_1\cos\alpha}{\tau_m}\quad\Rightarrow\quad f_1=\frac{eFv\tau_m}{k_BT}f_0.$$

The average of $\cos^2\alpha$ over directions is $1/3$, so

$$v_d=\frac{eF}{3k_BT}\langle v^2\tau_m\rangle=\mu F,$$

$$\mu=\frac{4e\tau_1}{3\sqrt\pi\,m}\int_0^\infty\frac{x^3e^{-x}}{L(Bx)}\,dx,\qquad \tau_1=\frac{8\pi\varepsilon^2(2mk_BT)^{3/2}}{N_Ie^4m}.$$

### Size of the error

For the model of compensated Ge at 40 K and 1 V/cm:

| Polar axis for $\theta$ | Drift velocity (m/s) | Drift velocity / field (cm²/(V s)) |
|---|---:|---:|
| Field axis (wrong) | 8.74 × 10⁴ | 8.74 × 10⁶ |
| Incoming $\mathbf k$ (right) | 1230 | 1.23 × 10⁵ |

The wrong drift velocity is too large by a factor of 71.0. Within these lowest-order expressions the factor grows as $1/F$, because the wrong drift does not depend on the field and the right one is proportional to it.

### The collision step for your program

1. Compute $b=4k^2/q_s^2$ from the current $k$.
2. Draw $r$ and $r'$, then set $\cos\theta=1-2r/[1+(1-r)b]$, $\sin\theta=\sqrt{1-\cos^2\theta}$ and $\varphi=2\pi r'$.
3. Build $\hat{\mathbf e}_1$, $\hat{\mathbf e}_2$ and $\hat{\mathbf n}$ from the $\mathbf k$ just before the collision.
4. Replace $\mathbf k$ by the boxed vector.

To test the rotation, switch the field off and start all electrons along $+z$ with the same energy. After one collision each, the mean of $k_z/k$ must approach $g$ as the number of electrons grows; after two collisions each, it must approach $g^2$. The wrong step 4 gives $g$ both times.